# How negative compressibility raises a gated layer's capacitance without instability

Take a two-dimensional electron layer 3 nm from a metal gate, and add the kinetic and exchange energies of an isolated layer to the electrostatic energy of the gap. For the GaAs-like parameters used below, the total inverse capacitance corresponds to a length of $3-3.80=-0.80$ nm. A negative total would mean that the uniform layer breaks up. Reject every negative contribution for that reason, however, and the opposite error follows: with a 50 nm gap the same electrons raise the capacitance by about 8% and remain stable against uniform charging. Two questions must be separated: which energy has to be convex, and which interaction the electrons have when a gate is near.

## One curvature fixes capacitance and stability

Consider a clean, thin layer with $n$ electrons per area, a distance $d$ from a flat, ideal metal gate, at zero temperature. One dielectric of constant $\kappa$ fills all space and the effective mass is $m$ electron masses. I use effective atomic units: the length unit is $a=\kappa a_0/m$, with $a_0$ the Bohr radius, and the energy unit is $m/\kappa^2$ hartree. Two electrons then repel as $1/r$.

The gate carries the opposite charge, so the field in the gap is $4\pi n$ and vanishes behind the layer. Its energy per area is $(4\pi n)^2d/(8\pi)=2\pi dn^2$. Everything else belongs to the layer part $e_L$:

$$e(n)=2\pi d n^2+e_L(n),\qquad \mu_L=\frac{de_L}{dn}.$$

Let $V$ be the applied voltage times the elementary charge, measured from a constant offset. At fixed $V$ the layer minimises $\Omega=e(n)-Vn$, so $V=de/dn$. Differentiating with respect to $V$ gives

$$1=K\frac{dn}{dV},\qquad K=\frac{d^2e}{dn^2}=4\pi d+\frac{d\mu_L}{dn}.$$

$K$ is the inverse capacitance per area. As a length it is

$$L=\frac{K}{4\pi}=d+\frac{1}{4\pi}\frac{d\mu_L}{dn},\qquad \frac{C}{C_{\rm geo}}=\frac dL .$$

Also $d^2\Omega/dn^2=K$: a stationary point is a minimum if $K>0$ and a maximum if $K<0$. Hence

$$-4\pi d<\frac{d\mu_L}{dn}<0$$

gives a capacitance above geometric and a stable uniform mode.

Fixing the total charge does not remove the condition. Let half the area have density $n+\delta$ and half $n-\delta$, in patches much wider than both $d$ and the spacing between electrons, so that edges are negligible and gate charge follows locally. The linear terms cancel:

$$\frac{e(n+\delta)+e(n-\delta)}2-e(n)=\frac K2\delta^2+O(\delta^4).$$

The layer part may favour the split while the field energy forbids it.

## Why the layer part may be concave

With the gate present, each electron also interacts with the images of the others. The pair energy is

$$u(r)=\frac1r-\frac1{\sqrt{r^2+4d^2}}.$$

An electron's energy in its own image is the same at every density, so it adds a term linear in $n$ and nothing to $K$. At large $r$, $u\simeq 2d^2/r^3$, which is integrable over a plane. Two large regions therefore interact only through a boundary energy that is negligible beside their areas. If splitting into two densities lowered the total energy, the ground state would do so; its energy per area $e(n)$ is therefore convex.

That argument applies to $e$. The layer part is $e_L=e-2\pi dn^2$, with curvature $K-4\pi d$, and a convex function minus a parabola can be concave. Using $\mu_L$ alone amounts to letting a neutralising background follow the electrons wherever they gather. Real electrons have no such background and must pay for the field.

The mean energy $2\pi dn^2$ treats each electron as repelled by a uniform density of all the others. Electrons avoid one another, so this overcounts the repulsion, and $e_L$ contains the correction. When the correction grows fast enough with density, the voltage needed for each further electron rises more slowly than the gap alone would require. That is the increase in capacitance.

## Exchange with the gate included

For a density wave of wavevector $q$, the sheet's own potential is $(2\pi/q)e^{-q|z|}$. An opposite image sheet at $z=2d$ makes the potential vanish at the gate. At the layer, $z=0$, the interaction is

$$v(q)=\frac{2\pi}{q}\left(1-e^{-2qd}\right)=4\pi\int_0^d e^{-2qs}\,ds .$$

The integral shows that $v$ falls with $q$ and never exceeds $v(0)=4\pi d$.

Now take the energy of a Slater determinant of plane waves, unpolarised in spin. Each spin fills a disc of radius $k_F$, so $n=2\pi k_F^2/(2\pi)^2=k_F^2/(2\pi)$. The kinetic energy per area is

$$\frac1\pi\int_0^{k_F}\frac{k^2}{2}\,k\,dk=\frac{k_F^4}{8\pi}=\frac{\pi n^2}{2},$$

which contributes $\pi$ to $K$. For exchange, the factor $1/2$ for pairs cancels the two spins. At fixed momentum difference $q$, the allowed states fill the overlap $A(q)$ of two discs whose centres are $q$ apart:

$$e_x=-\int\frac{d^2q}{(2\pi)^4}v(q)A(q)=-\frac1{8\pi^3}\int_0^{2k_F}q\,v(q)A(q)\,dq.$$

The overlap is bounded by two arcs, each of length $2k_F\arccos(q/2k_F)$. Enlarging both discs adds a strip along these arcs, so

$$\frac{\partial A}{\partial k_F}=4k_F\arccos\frac q{2k_F}.$$

The overlap vanishes at $q=2k_F$, so the moving limit adds nothing. With $dn=k_F\,dk_F/\pi$,

$$\mu_x=\frac{\pi}{k_F}\frac{\partial e_x}{\partial k_F}=-\frac1{2\pi^2}\int_0^{2k_F}q\,v(q)\arccos\frac q{2k_F}\,dq.$$

The arccosine also vanishes at the limit. Its derivative with respect to $k_F$ is $(q/2k_F^2)/\sqrt{1-(q/2k_F)^2}$. Multiply again by $\pi/k_F$ and set $q=2k_F\sin t$. The factor $\cos t$ in $dq$ cancels the square root, leaving

$$\frac{d\mu_x}{dn}=-\frac2\pi\int_0^{\pi/2}\sin^2t\;v(2k_F\sin t)\,dt.$$

If the images are omitted from exchange, $v=2\pi/q$ and the integral gives $-2/k_F$. Then

$$\frac{d\mu_L}{dn}=\pi-\sqrt{\frac2{\pi n}},$$

which is negative below $n=2/\pi^3$. Kinetic energy resists compression equally at all densities, while the exchange term strengthens as the layer is diluted.

With the images retained, $v\le4\pi d$. Since $(2/\pi)\int_0^{\pi/2}\sin^2t\,dt=1/2$,

$$\frac{d\mu_x}{dn}\ge-2\pi d,\qquad K\ge\pi+2\pi d>0.$$

Within this unpolarised Hartree–Fock model, exchange can cancel at most half the electrostatic term. The uniform mode is stable at every density and $C<2C_{\rm geo}$. The reason is visible when $k_Fd\ll1$: the interaction is then nearly a contact interaction, and exchange removes the repulsion between equal spins, half of the total. Opposite spins still repel.

This removes the instability of the uniform mode in the 3 nm case. With gate-screened exchange, its total length is $+4.22$ nm, not $-0.80$ nm. The instability came from combining a thin gap with the exchange of a layer that had no gate. In this model the increase in capacitance disappears too, since $4.22$ nm exceeds 3 nm. Correlation is omitted here. Its effect on the total with so close a gate was not calculated, so the model alone does not decide whether the true capacitance lies above or below the geometric value.

In the opposite limit, $4k_Fd\gg1$, the image correction to the slope is

$$\frac2{k_F}\int_0^{\pi/2}\sin t\,e^{-4k_Fd\sin t}dt\simeq\frac1{8k_F^3d^2}.$$

Small angles dominate this integral, so $\sin t$ may be replaced by $t$. The ungated formula is therefore safe when the gap is large compared with $1/k_F$.

## The numbers for a 50 nm gap

Take $m=0.067$, $\kappa=12.9$, $n=10^{10}$ cm$^{-2}$ and $d=50$ nm, so $a=10.19$ nm. The kinetic length is $\pi a/(4\pi)=a/4=2.55$ nm. Exchange gives $-6.35$ nm without images and $-6.06$ nm with them. Thus

$$L=50+2.55-6.06=46.49\ {\rm nm},\qquad \frac C{C_{\rm geo}}=\frac{50}{46.49}=1.076.$$

The capacitance rises from 0.228 to 0.246 µF/cm². A 10% patch modulation changes the layer part by $-0.25$ meV/µm², but the total by $+3.26$ meV/µm². The layer gains from the split, and the field charges more than ten times that gain.

At fixed gap, the calculated ratio is 1.29 at $10^9$ cm$^{-2}$, 1.02 at $3\times10^{10}$ cm$^{-2}$ and 0.99 at $10^{11}$ cm$^{-2}$. At the highest density the kinetic term has overtaken exchange. The value at $10^9$ cm$^{-2}$ is the least secure: a fully spin-polarised layer would give 1.54 there in the same approximation, whereas at $10^{10}$ cm$^{-2}$ polarisation hardly changes the ratio. The numerical output gives the full series.

## Short wavelengths need their own condition

Positive $K$ covers only patches much wider than the gap. For a modulation $\delta n\cos(qx)$, the second-order energy per area is $K(q)\delta n^2/4$. With a local exchange kernel,

$$K(q)=v(q)+\frac1{\chi_0(q)}+f_x,\qquad f_x=\frac{d\mu_x}{dn}.$$

Here $\chi_0$ is the static density response of free electrons. Keeping $f_x$ independent of $q$ is an approximation. Perturbation theory, with the two occupation terms combined by $\mathbf k\to-\mathbf k-\mathbf q$, gives

$$\chi_0=4\,{\rm P}\!\!\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac1{q^2/2+qk_x}
=\frac2{\pi^2q}\,{\rm P}\!\!\int_{-k_F}^{k_F}\frac{\sqrt{k_F^2-x^2}}{x+p}\,dx,$$

where $p=q/2$, P denotes the principal value, and the $k_y$ integral supplied the chord. Multiply and divide the integrand by $\sqrt{k_F^2-x^2}$, and in the numerator write $k_F^2-x^2=(k_F^2-p^2)+(p-x)(p+x)$. The second part integrates to $\pi p$. The first, with $x=k_F\cos\theta$ and $w=\tan(\theta/2)$, needs

$${\rm P}\!\!\int_0^\infty\frac{2\,dw}{(p+k_F)+(p-k_F)w^2}.$$

For $p>k_F$ this is $\pi/\sqrt{p^2-k_F^2}$. For $p<k_F$, rescale $w$ so that the denominator is proportional to $1-w^2$; the substitution $w\to1/w$ then reverses the sign of the integral, so it is zero. Hence

$$\chi_0=\frac1\pi\quad(q\le2k_F),\qquad
\chi_0=\frac1\pi\left[1-\sqrt{1-\left(\frac{2k_F}q\right)^2}\right]\quad(q>2k_F).$$

Up to $2k_F$, $K(q)$ falls because $v(q)$ falls. In the example its smallest value is at $2k_F$. There $k_Fd=1.253$, and

$$\frac{K(2k_F)}{4\pi}=\frac{d(1-e^{-4k_Fd})}{4k_Fd}+2.55-6.06\simeq6.4\ {\rm nm}.$$

This is positive, but far below the 46.5 nm at long wavelength. The constant kernel overstates this margin. Evaluated at finite $q$ to first order, exchange strengthens from $-6.06$ nm to about $-8.8$ nm at $2k_F$, which leaves 3.6 nm; the full static Hartree–Fock response leaves about 2 nm. With so small a margin and correlation omitted, the estimate does not settle stability at short wavelengths. Had the negative compressibility been used as a constant at all $q$, the total would have reached zero at $q=2.84\times2k_F$. The true cost of squeezing free electrons into so short a wave is much larger: with $\chi_0(q)$ the total there is 37 nm. Thus positive total inverse capacitance is necessary for stability, while a positive $K(q)$ at every wavelength is the fuller condition for charge modulations. Spin modulations move no charge, so the field energy of the gap does not oppose them. In Hartree–Fock the unpolarised state of this example is unstable to small spin modulations even with the gate included; using it rests on correlation, discussed below.

## A second limit: classical electrons

The factor 2 belongs to the unpolarised Hartree–Fock state, in which opposite spins are uncorrelated. Stronger avoidance can go further. Consider point electrons on a triangular lattice, without kinetic energy. Let $R_i=c_i/\sqrt n$ be the distances from one electron to the others, with $c_i$ fixed by the lattice shape. Then

$$e=\frac n2\sum_i u(R_i)=\frac12\sum_i\left[\frac{n^{3/2}}{c_i}-h_i\right],\qquad h_i=\frac{n^{3/2}}{\sqrt{D_i}},\quad D_i=c_i^2+4d^2n.$$

The first term has second derivative $3/(4c_i\sqrt n)$. For the other, the logarithmic derivative is $\ell=3/(2n)-2d^2/D_i$, and $h_i''/h_i=\ell^2+\ell'$ gives

$$\frac{h_i''}{h_i}=\frac34\left(\frac1n-\frac{4d^2}{D_i}\right)^2=\frac34\left(\frac{c_i^2}{nD_i}\right)^2.$$

Using $D_i/c_i^2=1+4d^2/R_i^2$ and $c_i\sqrt n=nR_i$,

$$K=\frac3{8n}\sum_i\frac1{R_i}\left[1-\left(1+\frac{4d^2}{R_i^2}\right)^{-5/2}\right].$$

Every term is positive. When all distances greatly exceed $d$, the bracket becomes $10d^2/R_i^2$, so $K\propto d^2\sqrt n$. It can fall far below $4\pi d$ while staying positive. For the 50 nm gap the formula gives $C/C_{\rm geo}=1.31$ at $10^{10}$ cm$^{-2}$ and 2.60 at $10^9$ cm$^{-2}$.

These are values of the classical model, not predictions for GaAs. In the dilute regime the interaction energy per electron scales as $d^2n^{3/2}$ and the kinetic energy as $n$. Their ratio grows as $d^2\sqrt n$, so dilution eventually favours the kinetic energy. Here the lattice energy is only about 10 and 4 times the free-electron kinetic energy at the two densities, and the free kinetic term alone would add 2.55 nm to lengths of 38.2 and 19.2 nm. The limit shows that a large enhancement does not by itself imply instability.

## What a real layer changes

The mass and dielectric constant are rough values for GaAs. A density of $10^{10}$ cm$^{-2}$ is low for a gated GaAs layer and calls for a very clean sample; 0.3 K is a cryostat temperature. The gap field, 0.0014 MV/cm, is small, and a rough 0.25 eV barrier gives a tunnelling exponent of 66, so neither breakdown nor direct tunnelling limits this ideal example. The 3 nm gap is different: the same barrier gives an exponent of only about 4, and a typical GaAs layer is itself thicker than 3 nm. That case tests the model and does not describe a practical device.

Correlation is a sizeable omission. The Attaccalite–Moroni–Gori-Giorgi–Bachelet functional for an ungated layer adds $-1.5$ nm. Adding this to $L$ gives about 45.0 nm and a ratio near 1.11, though the gate's effect on correlation is left out. Correlation also matters for spin. In the ungated layer with exchange alone, full polarisation would lower the energy by 0.31 meV per electron; with correlation it raises it by 0.05 meV. Without a gate, the unpolarised state is thus favoured over full polarisation by a small margin. The gate's effect on that margin was not calculated, and partial polarisation was not examined.

Thickness changes the reference itself. For a 15 nm hard-wall well centred 50 nm from the gate, the electrostatic length is 48.45 nm and the total is 45.64 nm, a ratio of 1.06. Dividing 50 nm by that total would wrongly credit part of the thickness effect to compressibility. Field penetration into the gate is another offset, about 0.8 nm in a Thomas–Fermi estimate; electrons spilling out of a real metal surface act in the opposite direction and can outweigh the penetration, so the sign of the net offset depends on the interface. Such offsets make an absolute excess of a few per cent hard to interpret; the change of $L$ with density at fixed gap is the better signature, provided the layer's shape changes little and disorder does not empty more of the area as the density falls. The first condition calls for a narrow well. At a single interface with no depletion charge, where the electrons are confined by their own field, a Fang–Howard estimate gives a thickness length that falls from about 27 to 15 nm between $5\times10^9$ and $3\times10^{10}$ cm$^{-2}$, a change opposite to and larger than the rise from $-5.6$ to $-1.1$ nm of the thin-layer term.

Disorder breaks the assumption of a uniform layer, and its size depends on the sample. Suppose a fraction $p$ of the area is emptied in patches very much wider than the gap, so that fringe fields are negligible and the rest keeps its density. The capacitance is then multiplied by $1-p$, and $p=1-1/1.076\simeq7\%$ cancels the whole calculated gain. Narrower patches cost less, because fringe fields at their edges make up part of the loss.

Temperature excludes the effect from this example at room temperature. At 0.3 K, $(k_BT/E_F)^2=0.0052$, so $k_BT/E_F=0.072$; at 300 K the ratio is 72. An ideal nondegenerate gas has $d\mu/dn=k_BT/n$, while the kinetic term used above is $\pi=E_F/n$. The kinetic length of 2.55 nm therefore becomes about $72\times2.55\simeq184$ nm. That positive term far exceeds the few nanometres gained from exchange, and the layer's capacitance falls well below the geometric value.

## Numbers as computed

```
inputs: mass 0.067 m_e, kappa 12.9, T 0.3 K
inputs: n 1.0e+10 cm^-2, d 50.0 nm
effective Bohr radius 10.189 nm
effective Hartree 0.010956 eV
rs 5.537; kF*d 1.253; Fermi energy 0.000357 eV
ungated sign-change density 6.214e+10 cm^-2
kinetic length 2.547 nm
exchange length, ungated -6.349 nm
exchange length, gated -6.060 nm
total length, ungated exchange 46.198 nm
total length, gated exchange 46.487 nm
geometric capacitance 0.2284 uF/cm2
total capacitance, gated exchange 0.2457 uF/cm2
C/C_geo, gated exchange 1.0756
C/C_geo from voltage minimisation 1.0756
density series with gated exchange:
  n 1.0e+09 cm^-2: L 38.676 nm, C/C_geo 1.2928
  n 5.0e+09 cm^-2: L 44.398 nm, C/C_geo 1.1262
  n 1.0e+10 cm^-2: L 46.487 nm, C/C_geo 1.0756
  n 3.0e+10 cm^-2: L 48.932 nm, C/C_geo 1.0218
  n 1.0e+11 cm^-2: L 50.547 nm, C/C_geo 0.9892
10 percent patch modulation, energy change:
  layer part -0.2466 meV/um2
  total 3.2602 meV/um2
thin gap 3.0 nm, total length:
  ungated exchange -0.802 nm
  gated exchange 4.223 nm
smallest K(q)/(4 pi) 6.395 nm
  at q/(2kF) 1.000
constant-compressibility failure q/(2kF) 2.839
  K/(4 pi) there with chi0(q) 37.205 nm
classical crystal limit:
  n 1.0e+10 cm^-2: L 38.200 nm, C/C_geo 1.309
  n 1.0e+09 cm^-2: L 19.239 nm, C/C_geo 2.599
  shift on halving lattice cutoff -0.00009 nm
neglected effects:
  correlation length, ungated -1.475 nm
  polarisation energy, exchange only -0.3132 meV/electron
  polarisation energy, with correlation 0.0472 meV/electron
  well width 15.0 nm: Hartree length 48.450 nm
  thick-layer exchange length -5.355 nm
  thick-layer total length 45.642 nm
  thick-layer C/C_geo 1.0615
  thickness grid shift 0.00010 nm
  well deformation length -0.0206 nm
  thermal order (kT/EF)^2 0.00524
  gate penetration length times kappa 0.756 nm
  barrier 0.25 eV: tunnel exponent 66.3
  field in gap 0.00140 MV/cm
```
